# Why Negative Gate Bias Raises Reverse-Conduction Loss in Normally-Off GaN HEMTs: verification in Python

```python
# Reverse conduction of a normally-off GaN HEMT without a body diode.
# Result under test, for a gate held off and a load-imposed current I:
#   V_SD = V_th - V_GS + V_ov + I*R_D,   V_ov = sqrt(2*I/beta),
# so at fixed I a gate bias more negative by 1 V raises V_SD by 1 V.
# V_SD: source-to-drain voltage; V_GS: gate-to-source voltage;
# V_th: threshold; R_D, R_S: drain and source access resistances;
# beta = width*mobility*capacitance/length of the gated channel.
# Independent road: Fermi statistics of the electron sheet, numerical
# integration of the channel current, and root search for V_SD.
# Internal units are SI; device parameters are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq

q = const.e
width, length = 0.200, 1.0e-6
barrier, eps_rel = 20e-9, 9.0
mobility, mass_rel = 0.15, 0.2
v_th, v_on = 1.5, 5.0
sheet_res, contact_res = 500.0, 0.5e-3
len_drain, len_source = 15e-6, 1e-6
load = 20.0
t_dead, freq = 100e-9, 200e3
room, hot, cold = 300.0, 423.15, 30.0

cap = eps_rel * const.epsilon_0 / barrier
dos = mass_rel * const.m_e / (np.pi * const.hbar**2)
cap_quantum = q**2 * dos
r_d = (sheet_res * len_drain + contact_res) / width
r_s = (sheet_res * len_source + contact_res) / width
beta = width * mobility * cap / length


def sheet_density(v_gate_channel, temp=room):
    """Electron density from gate voltage relative to local Fermi level."""
    phi = const.k * temp / q
    x = (np.asarray(v_gate_channel, dtype=float) - v_th) / phi
    a = cap_quantum / cap
    # Newton search for y = ln(u), u = density/(dos*k*T), from above
    y = np.minimum(x, np.log(np.maximum(x / a, 1.0)))
    for _ in range(14):
        u = np.exp(y)
        residual = a * u + np.log(np.expm1(u)) - x
        y = y - residual / (a * u + u / (-np.expm1(-u)))
    return dos * const.k * temp * np.exp(y)


def channel_current(v_gate_entry, drop, temp=room, scale=1.0, dibl=0.0):
    """Current when electrons enter where the gate voltage is v_gate_entry.

    drop is the channel voltage; dibl lowers the threshold by dibl*drop;
    scale multiplies the mobility."""
    v = np.linspace(0.0, drop, 3001)
    n = sheet_density(v_gate_entry + dibl * drop - v, temp)
    return width * mobility * scale / length * q * trapezoid(n, v)


def solve_vsd(v_gs, current, temp=room, scale=1.0, dibl=0.0):
    """Source-drain voltage that carries the imposed reverse current."""
    rd, rs = r_d / scale, r_s / scale

    def mismatch(v):
        return channel_current(v_gs + v - current * rd,
                               v - current * (rd + rs),
                               temp, scale, dibl) - current
    return brentq(mismatch, current * (rd + rs), 14.0, xtol=1e-10)


def formula_vsd(v_gs, current):
    return v_th - v_gs + np.sqrt(2 * current / beta) + current * r_d


phi_room = const.k * room / q
v_ov = np.sqrt(2 * load / beta)

# The density solver satisfies the charge relation it is meant to solve
trial = np.linspace(-5, 6, 200)
u_trial = sheet_density(trial) / (dos * const.k * room)
back = (v_th + q * dos * const.k * room * u_trial / cap
        + phi_room * np.log(np.expm1(u_trial)))
assert np.max(np.abs(back - trial)) < 1e-9

# Closed formula against full model; thermal smearing is a few kT/q
for current in (5.0, 20.0, 40.0):
    for bias in (0.0, -3.0):
        gap = solve_vsd(bias, current) - formula_vsd(bias, current)
        assert abs(gap) < 3 * phi_room
# Sharper: in the cold only the finite density of states remains
cold_ov = v_ov * np.sqrt(1 + cap / cap_quantum)
cold_full = solve_vsd(0.0, load, temp=cold)
cold_gap = cold_full - (v_th + cold_ov + load * r_d)
assert abs(cold_gap) < 2e-3

# One volt per volt at fixed current
biases = (0.0, -3.0, -5.0)
full = {b: solve_vsd(b, load) for b in biases}
for b in biases:
    assert abs(full[b] - full[0.0] + b) < 1e-4

# Same gate bias, opposite polarity: the forward direction blocks
forward = channel_current(0.0, full[0.0])
assert forward < 1e-12 * load

# Saturation: 3 V more across the channel leaves the current unchanged
v_gd_inner = full[0.0] - load * r_d
drop0 = full[0.0] - load * (r_d + r_s)
drop3 = full[-3.0] - load * (r_d + r_s)
sat_change = channel_current(v_gd_inner, drop0 + 3) / load - 1
assert abs(sat_change) < 1e-4

# Output conductance: slope gm/(gm+go) from separate derivatives
dibl = 0.03
v_dibl = solve_vsd(-3.0, load, dibl=dibl)
entry = -3.0 + v_dibl - load * r_d
drop = v_dibl - load * (r_d + r_s)
h = 1e-3
gm = (channel_current(entry + h, drop, dibl=dibl)
      - channel_current(entry - h, drop, dibl=dibl)) / (2 * h)
go = (channel_current(entry, drop + h, dibl=dibl)
      - channel_current(entry, drop - h, dibl=dibl)) / (2 * h)
slope = (solve_vsd(-3.1, load, dibl=dibl)
         - solve_vsd(-2.9, load, dibl=dibl)) / 0.2
assert abs(slope - gm / (gm + go)) < 1e-3
assert slope < 0.99

# Gate on: ohmic drop, and the off-state formula no longer applies
on_drop = solve_vsd(v_on, load)
r_on = r_s + r_d + 1 / (beta * (v_on - v_th))
assert abs(on_drop / (load * r_on) - 1) < 0.01
assert abs(formula_vsd(v_on, load) - on_drop) > 1.0

# A parallel body diode (0.9 V at the load current) removes the effect
diode_drop = 0.9


def clamped_vsd(v_gs):
    def channel_at(v):
        return brentq(lambda i: channel_current(
            v_gs + v - i * r_d, v - i * (r_d + r_s)) - i,
            0.0, v / (r_d + r_s))

    def mismatch(v):
        diode = load * np.exp((v - diode_drop) / phi_room)
        return diode + channel_at(v) - load
    return brentq(mismatch, 0.5, 1.2)


clamp = {b: clamped_vsd(b) for b in (0.0, -3.0)}
assert abs(clamp[-3.0] - clamp[0.0]) < 1e-3

# Dead-time loss, constant current against a falling inductor current
fraction = 2 * t_dead * freq
power = {b: load * full[b] * fraction for b in biases}
inductance, v_bus, v_out = 200e-6, 400.0, 200.0
ripple = v_out * (1 - v_out / v_bus) / (freq * inductance)


def ripple_power(v_gs, steps=4):
    energy = 0.0
    starts = (load + ripple / 2,
              load - ripple / 2 + v_out * t_dead / inductance)
    for i in starts:
        for _ in range(steps):
            v = solve_vsd(v_gs, i)
            energy += i * v * t_dead / steps
            i -= (v_out + v) / inductance * t_dead / steps
    return energy * freq


rippled = {b: ripple_power(b) for b in (0.0, -3.0)}
extra = load * 3.0 * fraction
assert abs(rippled[-3.0] / power[-3.0] - 1) < 0.01
assert abs((rippled[-3.0] - rippled[0.0]) / extra - 1) < 0.01

# Hot device: mobility falls as T^-2 (rough), resistances rise with it
hot_scale = (hot / room) ** -2
hot_vsd = {b: solve_vsd(b, load, hot, hot_scale) for b in (0.0, -3.0)}
assert abs(hot_vsd[-3.0] - hot_vsd[0.0] - 3) < 1e-4

# Velocity saturation: overdrive needed when v = mu*E/(1+mu*E/v_sat)
v_sat = 1.5e5
v_crit = v_sat * length / mobility


def limited_current(overdrive):
    v = np.linspace(0, overdrive, 4001)
    return np.max(beta * (overdrive * v - v**2 / 2) / (1 + v / v_crit))


ov_limited = brentq(lambda o: limited_current(o) - load, 0.1, 5.0)
n_drain = float(sheet_density(v_gd_inner))
n_floor = load / (q * width * v_sat)
assert n_floor < n_drain
assert load * r_s < v_th

# Other neglected effects
charge_out = 120e-9
t_commute = charge_out / load
field = drop3 / (0.1 * length)
field_break = 3.3e8
assert field < field_break

print(f"gate width {width*1e3:.0f} mm, gate length {length*1e6:.1f} um")
print(f"barrier {barrier*1e9:.0f} nm, relative permittivity {eps_rel:.1f}")
print(f"mobility {mobility*1e4:.0f} cm2/Vs, electron mass {mass_rel} m_e")
print(f"sheet resistance {sheet_res:.0f} ohm per square")
print(f"contact resistance {contact_res*1e3:.1f} ohm mm")
print(f"access lengths: drain {len_drain*1e6:.0f}, "
      f"source {len_source*1e6:.0f} um")
print(f"threshold {v_th:.1f} V, on-state gate bias {v_on:.1f} V")
print(f"load current {load:.0f} A, temperature {room:.0f} K")
print(f"dead time {t_dead*1e9:.0f} ns, twice per period")
print(f"switching frequency {freq/1e3:.0f} kHz")
print(f"gate capacitance {cap*1e2:.3f} uF/cm2")
print(f"beta {beta:.1f} A/V2")
print(f"R_D {r_d*1e3:.1f} mohm, R_S {r_s*1e3:.1f} mohm")
print(f"on-resistance {r_on*1e3:.1f} mohm")
print(f"overdrive V_ov {v_ov:.3f} V, I*R_D {load*r_d:.3f} V")
print(f"I*R_S {load*r_s:.3f} V")
for b in biases:
    print(f"V_GS {b:.0f} V: V_SD formula {formula_vsd(b, load):.3f} V, "
          f"full model {full[b]:.3f} V")
    print(f"  loss while conducting {load*full[b]:.1f} W, "
          f"period average {power[b]:.2f} W")
print(f"gate to drain-end voltage, V_GS 0: {v_gd_inner:.3f} V")
print(f"same, V_GS -3 V: {-3 + full[-3.0] - load*r_d:.3f} V")
print(f"gated-channel drop: V_GS 0 {drop0:.3f} V, -3 V {drop3:.3f} V")
print(f"conducting fraction of period {fraction:.3f}")
print(f"extra average loss from 0 to -3 V: {extra:.2f} W")
print(f"gate on: V_SD {on_drop:.3f} V, loss {load*on_drop:.1f} W")
print(f"model forward current, V_GS 0, same |V_DS|: {forward:.0e} A")
print(f"with body diode: V_SD {clamp[0.0]:.3f} V at V_GS 0, "
      f"{clamp[-3.0]:.3f} V at -3 V")
print(f"full model minus formula at {load:.0f} A: "
      f"{(full[0.0]-formula_vsd(0.0, load))*1e3:.0f} mV")
print(f"same at {cold:.0f} K, density of states included: "
      f"{cold_gap*1e3:.2f} mV")
print(f"threshold lowering {dibl:.2f} V/V: slope {slope:.4f} V/V")
print(f"  gm/(gm+go) {gm/(gm+go):.4f}, V_SD at -3 V {v_dibl:.3f} V")
print(f"velocity limit {v_sat*1e2:.1e} cm/s: V_ov {ov_limited:.3f} V")
print(f"electron density at drain end {n_drain*1e-4:.2e} cm^-2")
print(f"least density at velocity limit {n_floor*1e-4:.2e} cm^-2")
print(f"at {hot-const.zero_Celsius:.0f} C: mobility factor {hot_scale:.2f}")
print(f"  V_SD {hot_vsd[0.0]:.3f} V at V_GS 0, "
      f"{hot_vsd[-3.0]:.3f} V at -3 V")
print(f"inductor {inductance*1e6:.0f} uH, bus {v_bus:.0f} V, "
      f"output {v_out:.0f} V")
print(f"ripple {ripple:.2f} A peak to peak; average loss with ripple:")
print(f"  {rippled[0.0]:.2f} W at V_GS 0, {rippled[-3.0]:.2f} W at -3 V")
print(f"output charge {charge_out*1e9:.0f} nC: swing takes "
      f"{t_commute*1e9:.1f} ns")
print(f"field if drop at -3 V falls in 0.1 gate length: "
      f"{field*1e-8:.2f} MV/cm")
print(f"rough breakdown field {field_break*1e-8:.1f} MV/cm")
print("all tests passed")
```

It prints:

```
gate width 200 mm, gate length 1.0 um
barrier 20 nm, relative permittivity 9.0
mobility 1500 cm2/Vs, electron mass 0.2 m_e
sheet resistance 500 ohm per square
contact resistance 0.5 ohm mm
access lengths: drain 15, source 1 um
threshold 1.5 V, on-state gate bias 5.0 V
load current 20 A, temperature 300 K
dead time 100 ns, twice per period
switching frequency 200 kHz
gate capacitance 0.398 uF/cm2
beta 119.5 A/V2
R_D 40.0 mohm, R_S 5.0 mohm
on-resistance 47.4 mohm
overdrive V_ov 0.578 V, I*R_D 0.800 V
I*R_S 0.100 V
V_GS 0 V: V_SD formula 2.878 V, full model 2.846 V
  loss while conducting 56.9 W, period average 2.28 W
V_GS -3 V: V_SD formula 5.878 V, full model 5.846 V
  loss while conducting 116.9 W, period average 4.68 W
V_GS -5 V: V_SD formula 7.878 V, full model 7.846 V
  loss while conducting 156.9 W, period average 6.28 W
gate to drain-end voltage, V_GS 0: 2.046 V
same, V_GS -3 V: 2.046 V
gated-channel drop: V_GS 0 1.946 V, -3 V 4.946 V
conducting fraction of period 0.040
extra average loss from 0 to -3 V: 2.40 W
gate on: V_SD 0.948 V, loss 19.0 W
model forward current, V_GS 0, same |V_DS|: 2e-25 A
with body diode: V_SD 0.900 V at V_GS 0, 0.900 V at -3 V
full model minus formula at 20 A: -33 mV
same at 30 K, density of states included: -0.65 mV
threshold lowering 0.03 V/V: slope 0.9709 V/V
  gm/(gm+go) 0.9709, V_SD at -3 V 5.702 V
velocity limit 1.5e+07 cm/s: V_ov 0.746 V
electron density at drain end 1.37e+12 cm^-2
least density at velocity limit 4.16e+11 cm^-2
at 150 C: mobility factor 0.50
  V_SD 3.861 V at V_GS 0, 6.861 V at -3 V
inductor 200 uH, bus 400 V, output 200 V
ripple 2.50 A peak to peak; average loss with ripple:
  2.28 W at V_GS 0, 4.68 W at -3 V
output charge 120 nC: swing takes 6.0 ns
field if drop at -3 V falls in 0.1 gate length: 0.49 MV/cm
rough breakdown field 3.3 MV/cm
all tests passed
```
